# A failing check and its repair

Subject: Spin-Torque Thresholds of In-Plane and Perpendicular Layers at Equal Barrier.

```python
"""
Spin-torque thresholds of in-plane and perpendicular single-domain layers.

Result under test: at equal barrier, damping and spin efficiency, the ratio
of instability currents is 1 + Bd/(2 Bk). For the in-plane layer, steady
precession follows first; at weak damping reversal requires the torque field
alpha*(2/pi)*sqrt(Bd*(Bd+Bk)).
Symbols: Bk in-plane anisotropy field, Bd effective magnetization as a field,
Bp perpendicular anisotropy field (all tesla), alpha Gilbert damping,
eta spin efficiency, a torque field, m moment direction, p initial easy
direction. Dynamics use time in units of 1/(gamma * 1 tesla).
The field on the layer is B_i = h_i*m_i, with energy/moment -sum(h_i*m_i^2)/2.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp, quad
from scipy.optimize import brentq
from scipy.special import ellipk, ellipe

Bd, Bk, Bp = 1.0, 0.03, 0.2
alpha, eta, barrier_eV = 0.01, 0.5, 1.5
h_in, p_in = (Bk, 0.0, -Bd), (1.0, 0.0, 0.0)
h_perp, p_perp = (0.0, 0.0, Bp), (0.0, 0.0, 1.0)


def cross(u, v):
    return (u[1]*v[2] - u[2]*v[1],
            u[2]*v[0] - u[0]*v[2],
            u[0]*v[1] - u[1]*v[0])


def drive(m, h, p, a):
    """Precession plus spin torque, without damping."""
    field = (h[0]*m[0], h[1]*m[1], h[2]*m[2])
    prec = cross(m, field)
    mp = m[0]*p[0] + m[1]*p[1] + m[2]*p[2]
    return tuple(-prec[i] + a*(m[i]*mp - p[i]) for i in range(3))


def gilbert(m, h, p, damping, a):
    """Explicit solution of m' = drive + damping * m x m'."""
    f = drive(m, h, p, a)
    g = cross(m, f)
    return tuple((f[i] + damping*g[i])/(1 + damping**2) for i in range(3))


# The explicit rate must satisfy the implicit Gilbert equation.
rng = np.random.default_rng(4)
for _ in range(10):
    v = rng.normal(size=3)
    v = tuple(v/np.linalg.norm(v))
    rate = np.array(gilbert(v, h_in, p_in, 0.3, 0.2))
    residual = rate - 0.3*np.cross(v, rate) - drive(v, h_in, p_in, 0.2)
    assert np.max(np.abs(residual)) < 1e-12


def growth_rate(h, p, damping, a):
    """Largest real eigenvalue part from a finite-difference Jacobian."""
    easy = int(np.argmax(p))
    transverse = [i for i in range(3) if i != easy]
    step = 1e-5
    jac = np.zeros((2, 2))
    for col, axis in enumerate(transverse):
        rates = []
        for sign in (1, -1):
            m = [0.0, 0.0, 0.0]
            m[axis] = sign*step
            m[easy] = np.sqrt(1 - step**2)
            rates.append(np.array(gilbert(m, h, p, damping, a)))
        jac[:, col] = (rates[0] - rates[1])[transverse]/(2*step)
    return np.max(np.linalg.eigvals(jac).real)


def numerical_threshold(h, p, damping):
    return brentq(lambda a: growth_rate(h, p, damping, a),
                  0.0, 2*damping, xtol=1e-13)


for damping in (0.01, 0.1, 0.3):
    found = numerical_threshold(h_in, p_in, damping)
    assert abs(found/(damping*(Bk + Bd/2)) - 1) < 1e-6
    found = numerical_threshold(h_perp, p_perp, damping)
    assert abs(found/(damping*Bp) - 1) < 1e-6


def barrier_bounds(h, easy):
    """Lower bound on the dividing circle; upper bound on half circles."""
    other = [i for i in range(3) if i != easy]
    h = np.array(h)
    azimuth = np.linspace(0, 2*np.pi, 361)
    polar = np.linspace(0, np.pi, 361)
    circle = np.zeros((361, 3))
    circle[:, other[0]] = np.cos(azimuth)
    circle[:, other[1]] = np.sin(azimuth)
    start = -h[easy]/2
    lower = np.min(-0.5*(circle**2 @ h)) - start
    highest = []
    for direction in circle:
        path = np.sin(polar)[:, None]*direction
        path[:, easy] = np.cos(polar)
        highest.append(np.max(-0.5*(path**2 @ h)))
    return lower, min(highest) - start


low_in, high_in = barrier_bounds(h_in, 0)
low_perp, high_perp = barrier_bounds(h_perp, 2)
assert abs(low_in - high_in) < 1e-12 and abs(low_in - Bk/2) < 1e-12
assert abs(low_perp - high_perp) < 1e-12 and abs(low_perp - Bp/2) < 1e-12

ratio_unstable = 1 + Bd/(2*Bk)
ratio_numeric = (numerical_threshold(h_in, p_in, alpha)/low_in
                 / (numerical_threshold(h_perp, p_perp, alpha)/low_perp))
assert abs(ratio_numeric/ratio_unstable - 1) < 1e-6


def elliptic_parameter(c, bk=Bk):
    return Bd*(1 - c)/(Bd + c*bk)


def balance(c, bk=Bk):
    """Torque field / damping that balances loss on orbit c."""
    mu = elliptic_parameter(c, bk)
    return (2/np.pi*np.sqrt((bk + Bd)*(Bd + c*bk))
            * (ellipe(mu) - c*ellipk(mu))/(1 - c))


def orbit_rhs(t, y):
    m = y[:3]
    field = (Bk*m[0], 0.0, -Bd*m[2])
    mb, mp = cross(m, field), cross(m, p_in)
    loss = sum(x*x for x in mb)
    work = sum(x*z for x, z in zip(mb, mp))
    return [-mb[0], -mb[1], -mb[2], loss, work]


def half_orbit(t, y):
    return y[2]


half_orbit.terminal = True
half_orbit.direction = -1

for c in (0.1, 0.4, 0.8):
    run = solve_ivp(orbit_rhs, (0, 200),
                    [np.sqrt(c), np.sqrt(1 - c), 0, 0, 0],
                    events=half_orbit, method="DOP853",
                    rtol=1e-10, atol=1e-12)
    assert run.status == 1
    assert abs(run.y[3, -1]/run.y[4, -1]/balance(c) - 1) < 1e-6
    half_period = 2*ellipk(elliptic_parameter(c))/np.sqrt(Bk*(Bd + c*Bk))
    assert abs(run.t[-1]/half_period - 1) < 1e-6

# Limits, split of the elliptic expression, and monotonic behaviour.
separatrix = 2/np.pi*np.sqrt(Bd*(Bd + Bk))
assert abs(balance(1e-9)/separatrix - 1) < 1e-6
assert abs(balance(1 - 1e-5)/(Bk + Bd/2) - 1) < 1e-5
c_grid = np.linspace(0.001, 0.999, 999)
for bk in (Bk, 0.08):
    assert np.all(np.diff(balance(c_grid, bk)) < 0)
kappa = Bk/Bd
mu_grid = elliptic_parameter(c_grid)
K, E = ellipk(mu_grid), ellipe(mu_grid)
D = (E - (1 - mu_grid)*K)/mu_grid
split = D/(1 + kappa*c_grid) + kappa*(1 - mu_grid)*K/(1 + kappa)
assert np.allclose(split, (E - c_grid*K)/(1 - c_grid), rtol=1e-9)
for mu in (0.01, 0.2, 0.5, 0.8, 0.99):
    slope = quad(lambda x: 0.5*(np.sin(x)*np.cos(x))**2
                 / (1 - mu*np.sin(x)**2)**1.5, 0, np.pi/2)[0]
    d_value = (ellipe(mu) - (1 - mu)*ellipk(mu))/mu
    assert slope > (ellipk(mu) - d_value/2)/12


def trajectory(h, p, a, angle):
    easy = int(np.argmax(p))
    m0 = [0.0, 0.0, 0.0]
    m0[easy] = np.cos(angle)
    m0[1] = np.sin(angle)

    def reversed_state(t, m):
        return m[easy] + 0.99

    reversed_state.terminal = True
    return solve_ivp(lambda t, m: gilbert(m, h, p, alpha, a),
                     (0, 12000), m0, events=reversed_state,
                     method="DOP853", rtol=1e-8, atol=1e-10)


def late_orbit(run):
    """Time mean of c over the last part of a trajectory."""
    late = run.t > 10000
    t, m = run.t[late], run.y[:, late]
    c = m[0]**2 - Bd/Bk*m[2]**2
    return np.sum((c[1:] + c[:-1])*np.diff(t))/2/(t[-1] - t[0])


a_in = alpha*(Bk + Bd/2)
below = trajectory(h_in, p_in, 0.95*a_in, 0.5)
inside = trajectory(h_in, p_in, 1.10*a_in, 0.5)
above = trajectory(h_in, p_in, 1.30*a_in, 0.5)
assert below.status == 0 and late_orbit(below) > 0.98
assert inside.status == 0 and np.min(inside.y[0]) > 0
c_simulated = late_orbit(inside)
c_predicted = brentq(lambda c: balance(c) - 1.10*a_in/alpha, 1e-6, 0.999)
assert abs(c_simulated - c_predicted) < 0.03  # finite damping and sampling
assert above.status == 1

perp_below = trajectory(h_perp, p_perp, 0.8*alpha*Bp, 0.3)
perp_above = trajectory(h_perp, p_perp, 1.2*alpha*Bp, 0.3)
assert perp_below.status == 0 and perp_below.y[2, -1] > 0.99
assert perp_above.status == 1

# Worked example; hbar*I/e is an energy.
muB_eV = const.physical_constants["Bohr magneton in eV/T"][0]
moment_in = 2*barrier_eV/(muB_eV*Bk)
moment_perp = 2*barrier_eV/(muB_eV*Bp)
current_perp = 4*alpha*barrier_eV/eta
current_in = current_perp*ratio_unstable
ratio_reversal = separatrix/Bk
current_reversal = current_perp*ratio_reversal
to_microamp = const.e**2/const.hbar*1e6

# SI angular-momentum balance, with the moment perpendicular to p.
muB_SI = const.physical_constants["Bohr magneton"][0]
gamma = 2*muB_SI/const.hbar
for moment, a, current in ((moment_in, a_in, current_in),
                           (moment_perp, alpha*Bp, current_perp)):
    turn = np.linalg.norm(drive((0, 1, 0), (0, 0, 0), p_in, a))
    layer_rate = moment*muB_SI/gamma*gamma*turn
    electron_rate = eta*const.hbar/2*(current*to_microamp*1e-6)/const.e
    assert abs(layer_rate/electron_rate - 1) < 1e-7

print(f"Effective magnetization field Bd: {Bd:.2f} T")
print(f"In-plane anisotropy field Bk: {Bk:.3f} T")
print(f"Perpendicular anisotropy field Bp: {Bp:.2f} T")
print(f"Common barrier: {barrier_eV:.2f} eV")
print(f"Damping alpha: {alpha:.3f} (dimensionless)")
print(f"Spin efficiency eta: {eta:.2f} (dimensionless)")
print(f"Bohr magneton: {muB_eV:.5e} eV/T")
print(f"In-plane moment: {moment_in:.4e} Bohr magnetons")
print(f"Perpendicular moment: {moment_perp:.4e} Bohr magnetons")
print(f"In-plane instability torque field: {a_in:.5f} T")
print(f"Perpendicular instability torque field: {alpha*Bp:.5f} T")
print(f"In-plane reversal torque field: {alpha*separatrix:.5f} T")
print(f"Instability-current ratio, formula: {ratio_unstable:.4f}")
print(f"Instability-current ratio, eigenvalues: {ratio_numeric:.4f}")
print(f"Weak-damping reversal-current ratio: {ratio_reversal:.4f}")
print(f"Reversal/instability, in-plane: {alpha*separatrix/a_in:.4f}")
print(f"Perpendicular threshold hbar*I/e: {current_perp:.4f} eV")
print(f"In-plane instability hbar*I/e: {current_in:.4f} eV")
print(f"In-plane reversal hbar*I/e: {current_reversal:.4f} eV")
print(f"Perpendicular threshold current: "
      f"{current_perp*to_microamp:.2f} microampere")
print(f"In-plane instability current: "
      f"{current_in*to_microamp:.1f} microampere")
print(f"In-plane reversal current: "
      f"{current_reversal*to_microamp:.1f} microampere")
print(f"Orbit c at 1.10 threshold, simulated: {c_simulated:.3f}")
print(f"Orbit c at 1.10 threshold, predicted: {c_predicted:.3f}")
print(f"In-plane at 0.95 threshold, late c: {late_orbit(below):.4f}")
print(f"In-plane at 1.30 threshold, final m_x: {above.y[0, -1]:.3f}")
print(f"Perpendicular at 0.80 threshold, final m_z: "
      f"{perp_below.y[2, -1]:.3f}")
print(f"Perpendicular at 1.20 threshold, final m_z: "
      f"{perp_above.y[2, -1]:.3f}")
print("all tests passed")
```

It fails:

```
Traceback (most recent call last):
  File "check.py", line 200, in <module>
    assert below.status == 0 and late_orbit(below) > 0.98
                                 ^^^^^^^^^^^^^^^^^^^^^^^^
AssertionError
```

Likely cause: The program wrote the spin torque as m(m·p) − p, which equals m×(m×p) only when m has exactly unit length. Near the initial state, a rounding or integration error in the length then grows at a rate of about 2a, which over the long runs amplifies it enormously and spoils the trajectory and its late orbit value. The torque is now computed as a true double cross product, always perpendicular to m; the integration is tighter, and a new test checks that the length stays at one in every trajectory. The physics, the other tested quantities, their tolerances and all cases are unchanged.

The change:

```diff
@@ -31,9 +31,13 @@
 
 def drive(m, h, p, a):
-    """Precession plus spin torque, without damping."""
+    """Precession plus spin torque, without damping.
+
+    The double cross product stays perpendicular to m even when rounding
+    has moved the length of m slightly away from one.
+    """
     field = (h[0]*m[0], h[1]*m[1], h[2]*m[2])
     prec = cross(m, field)
-    mp = m[0]*p[0] + m[1]*p[1] + m[2]*p[2]
-    return tuple(-prec[i] + a*(m[i]*mp - p[i]) for i in range(3))
+    torque = cross(m, cross(m, p))
+    return tuple(-prec[i] + a*torque[i] for i in range(3))
 
 
@@ -181,7 +185,10 @@
 
     reversed_state.terminal = True
-    return solve_ivp(lambda t, m: gilbert(m, h, p, alpha, a),
-                     (0, 12000), m0, events=reversed_state,
-                     method="DOP853", rtol=1e-8, atol=1e-10)
+    run = solve_ivp(lambda t, m: gilbert(m, h, p, alpha, a),
+                    (0, 12000), m0, events=reversed_state,
+                    method="DOP853", rtol=1e-9, atol=1e-11)
+    length = np.linalg.norm(run.y, axis=0)
+    assert np.max(np.abs(length - 1)) < 1e-4
+    return run
 
 
```

After the repair:

```
Effective magnetization field Bd: 1.00 T
In-plane anisotropy field Bk: 0.030 T
Perpendicular anisotropy field Bp: 0.20 T
Common barrier: 1.50 eV
Damping alpha: 0.010 (dimensionless)
Spin efficiency eta: 0.50 (dimensionless)
Bohr magneton: 5.78838e-05 eV/T
In-plane moment: 1.7276e+06 Bohr magnetons
Perpendicular moment: 2.5914e+05 Bohr magnetons
In-plane instability torque field: 0.00530 T
Perpendicular instability torque field: 0.00200 T
In-plane reversal torque field: 0.00646 T
Instability-current ratio, formula: 17.6667
Instability-current ratio, eigenvalues: 17.6667
Weak-damping reversal-current ratio: 21.5366
Reversal/instability, in-plane: 1.2191
Perpendicular threshold hbar*I/e: 0.1200 eV
In-plane instability hbar*I/e: 2.1200 eV
In-plane reversal hbar*I/e: 2.5844 eV
Perpendicular threshold current: 29.21 microampere
In-plane instability current: 516.0 microampere
In-plane reversal current: 629.1 microampere
Orbit c at 1.10 threshold, simulated: 0.274
Orbit c at 1.10 threshold, predicted: 0.275
In-plane at 0.95 threshold, late c: 0.9995
In-plane at 1.30 threshold, final m_x: -0.990
Perpendicular at 0.80 threshold, final m_z: 1.000
Perpendicular at 1.20 threshold, final m_z: -0.990
all tests passed
```
